Soft-mode densities of random quartic potentials: all minima versus global minima, part 2

Soft local motions of a glass are modelled by independent coordinates x of mass M, each in a random potential

V(x) = c1 x + c2 x²/2 + c3 x³/6 + c4 x⁴/24, with c4 > 0.

About a minimum x0, with y = x − x0,

V(x) = V(x0) + κy²/2 + βy³/6 + γy⁴/24.

The stiffness is κ = Mω², and ν = ω/2π. N(κ) is the mean number of minima per potential and per unit of κ, and g is the same count per unit of frequency. S(κ, β, γ) is the probability density of the coefficients integrated over x0. A minimum is global if β² ≤ 3κγ; a second minimum exists if β² > 8κγ/3. As κ → 0,

N_all(κ) → Aκ, hence g ∝ ω³
N_global(κ) → Bκ^(3/2), with B = 2√3 ∫dγ √γ S(0, 0, γ), hence g ∝ ω⁴.

In a sudden quench, the coordinate starts in classical equilibrium at temperature T, in energy units, and descends to the minimum of its basin. A minimum is reached with probability w:

N_quench(κ) = κ ∫dγ ∫dβ S(κ, β, γ) w.

As κ → 0 at fixed T > 0,

N_quench → C(T)κ, with C(T) = ∫dγ ∫dβ S(0, β, γ) w.

In this limit w depends only on b = β/(T^(1/4)γ^(3/4)) and is 1/2 at b = 0. At low T,

C(T) ≈ J T^(1/4) ∫dγ γ^(3/4) S(0, 0, γ), J = 2∫₀^∞ w(b) db = 0.764.

The quench and global laws meet at

κ_c = (C/B)²,

or, for a single value of γ,

κ_c ≈ (J²/12)√(Tγ).

The sampled example, in reduced units, has independent Gaussian c1, c2 and c3 centred on zero, with widths 0.5, 2 and 8, and c4 = 12 + 24t, where t lies between 0 and 1 with density 6t(1 − t); the mean of c4 is 24. It gives A = 0.113 and B = 0.0853, so the laws for all and for global minima meet at κ = (A/B)² = 1.75. A separate check used symmetric potentials, c1 = c3 = 0, for which g ∝ ω.

Q. Put this in the units of a real glass.

A. I take rough values in the regime of soft modes in vitreous silica. The moving mass is 60 u, one SiO₂ unit. The length unit is a = 3 Å and the energy unit is E = 10 eV. The coefficient distribution is the one already sampled. A reduced stiffness of 1 corresponds to

ν0 = (1/2π)√(E/(Ma²)) = 2.127 THz,

and a general stiffness to ν = ν0√κ. For the preparation I take a sudden quench from 1500 K, roughly where the silica network falls out of equilibrium. In units of E this is T = 0.0129. Real cooling is slower, and a soft coordinate with low barriers can keep moving far below that temperature; I return to this when we come to the barriers.

At this temperature C = 0.0142. The quench and global laws then meet at

κ_c = (0.0142/0.0853)² = 0.0277, ν = 2.127 × √0.0277 ≈ 0.35 THz.

The single-γ estimate with γ = 24 gives (0.764²/12)√(0.0129 × 24) = 0.027, close to the full value. The laws for all minima and for global minima meet at κ = 1.75, or 2.8 THz.

Q. Show me one density worked through.

A. At 0.1 THz, κ = (0.1/2.127)² = 0.00221. Since dκ/dν = 2κ/ν, the leading law for all minima gives

g_all = Aκ × 2κ/ν = 2 × 0.113 × (0.00221)²/0.1 ≈ 1.1 × 10⁻⁵ per THz and per potential.

For global minima, A is replaced by B√κ = 0.0853 × 0.0470 = 0.00401, which gives 3.9 × 10⁻⁷ per THz. The full integrals agree with both values at this precision. The quenched set has 1.6 × 10⁻⁶ per THz, four times the global value. At 1 THz the quenched density exceeds the global one by only 9 percent. The coefficient distribution is held fixed in these comparisons; the selection rule alone changes.

Q. Is the change from ω³ to ω⁴ sharp?

A. No. The local exponent d ln g/d ln ν of the quenched set is 3.04 at 0.03 THz, 3.14 at 0.1 THz, 3.38 at 0.3 THz, 3.60 at 0.6 THz and 3.72 at 1 THz. It has not reached 4 at the top of this range, where the exponent of the global set has itself fallen to 3.93. A fit over a limited range could thus return almost any exponent between 3 and 3.7 for the quenched set.

The slow start can be derived. When κ is small but finite, potentials with β² < 8κγ/3 have a single minimum and weight 1. In the limiting integral C they were given the weight 1/2 appropriate to b near zero. The correction is the missing 1/2 times the width 2√(8κγ/3):

N_quench ≈ κ(C + D√κ), D = ∫dγ √(8γ/3) S(0, 0, γ) = (√2/3)B = 0.040.

The last step uses √(8/3)/(2√3) = √2/3. At 0.1 THz, D√κ = 0.040 × 0.047 = 0.0019. The exponent of ω exceeds 3 by the logarithmic slope of the bracket with respect to ω, which is D√κ/(C + D√κ) = 0.0019/0.0161 = 0.12. The full integral gives 0.14. The correction is of order √κ and not κ, which is why the limit is approached slowly.

Q. Would the shallow wells that give the ω³ law remain occupied after the quench? Their barriers must be tiny.

A. They are, and the largest possible one can be found. Let β > 0 and write y = √(κ/γ) s and β = √(κγ) r. Then

V = (κ²/γ)(s²/2 + rs³/6 + s⁴/24).

The nearby maximum is at negative s. When r changes, the position of the maximum also changes, but that shift does not alter its height to first order because the slope vanishes there. The derivative of the height with respect to r is therefore (κ²/γ)s³/6, which is negative. A larger cubic term lowers the barrier, so for non-global minima, r² ≥ 3, the highest barrier occurs at r = √3. There the stationary points away from s = 0 obey

1 + √3 s/2 + s²/6 = 0, or s² + 3√3 s + 6 = 0,

with solutions s = −√3 and s = −2√3. The first is the maximum. Its height in units of κ²/γ is 3/2 − 3/2 + 9/24 = 3/8. Thus

barrier of a non-global minimum ≤ 3κ²/(8γ).

At the crossover, κ = 0.028 and γ = 24 give a bound of 1.2 × 10⁻⁵ in units of 10 eV, or about 1.4 K. The quenched ω³ law therefore requires that the coordinate be held at the bottom after the descent. A bath at a few kelvin would let it leave these wells. Even at 1 THz the bound is only about 89 K for γ = 24. Ordinary cooling is very slow compared with a vibration, so a classical coordinate would hop out of such wells on the way down, and the global rule would be nearly restored. The quenched densities given here describe a sudden quench, not a glass cooled slowly in the laboratory.

Q. Even at absolute zero there is quantum motion. Is a well with a barrier of 1.4 K a vibration at all?

A. Not in the sense of a harmonic level. Compare the largest non-global barrier with half a vibrational quantum. With ω0 = 2πν0 and γ = 24, equality requires

3κ²E/(8γ) = ħω0√κ/2, or κ^(3/2) = (4γ/3)(ħω0/E).

This falls at 0.65 THz, where both energies are 15.5 K. For non-global minima below that frequency, at this γ, the barrier is smaller than the harmonic zero-point energy. The criterion is a rough one. At 0.65 THz the true ground level of the symmetric double well, found from the Schrödinger equation, lies at 0.70 of the barrier height, so the level is still below the top.

A typical non-global minimum does worse than this best case. At 1 THz with β = 8 and γ = 24 the barrier is 14 K and half a quantum is 24 K. The ω³ law for all minima is thus a statement about the classical energy landscape. In this example it does not describe a quantum vibrational spectrum below about 0.65 THz, and for minima like the one with β = 8 it fails even at 1 THz.

Q. Do the global minima at least escape this difficulty?

A. They have no lower well to fall into, but their harmonic frequency loses its meaning when κ is too small. Consider a pure quartic well, κ = β = 0. Confinement to a length ℓ costs a kinetic energy of order ħ²/(Mℓ²) and a potential energy of order γℓ⁴. Equating them gives ℓ⁶ ~ ħ²/(Mγ) and an energy of order γ^(1/3)(ħ²/M)^(2/3), which does not vanish. For the example the spacing of the two lowest levels is 0.35 THz, or 17 K. A minimum with a harmonic frequency of 0.1 THz does not therefore absorb at 0.1 THz. The classical ω⁴ law can be read as a spectrum only well above 0.35 THz.

Q. That is also where the quenched ω³ law would have started.

A. The two frequencies agree for these parameters, but they have different origins: one depends on the preparation temperature and not on ħ, the other on ħ and not on the preparation temperature. The consequence is that the quenched ω³ range of this example lies where the harmonic description fails. It could be seen in a classical simulation of the same potentials, where ħ plays no part.

Q. What does the temperature of use do to a soft global minimum?

A. In a classical harmonic well the mean square displacement is ⟨y²⟩ = T/κ. The quartic term adds γy²/2 to the local curvature, on average γT/(2κ). This equals κ itself when

κ = √(γT/2).

For γ = 24 that corresponds to 0.38 THz at 10 K and to 0.89 THz at 300 K. The first value is only a rough guide, because the quantum of a 0.38 THz mode is 18 K, more than the thermal energy at 10 K. At this point perturbation theory is no longer reliable. The full classical average, with the quartic term retained and β = 0, gives a mean square displacement of 0.645 times the harmonic value. At room temperature, symmetric wells (β = 0) below about 0.9 THz are therefore stiffened strongly by their own motion. A cubic term works the other way. Near the limit β² = 3κγ the coordinate also visits the second well, and at 0.9 THz its mean square displacement exceeds the harmonic value. At much lower frequencies the quartic term dominates for every global minimum.

Q. Then where, for your silica-like numbers, would one look for ω⁴?

A. The margins are narrow. From below, the quantum spacing requires ν well above 0.35 THz. From above, the global exponent is 3.98 at 0.6 THz and 3.93 at 1 THz, so the power law itself is still good there. There is a further quantum limit: in nearly equal double wells, tunnelling makes the spacing of the two lowest levels much smaller than the harmonic quantum. Single wells are shifted too. At a harmonic frequency of 0.6 THz and γ = 24, the spacing is about 10 percent above the harmonic value for β = 0, and only about half of it where a second minimum is about to appear. The distribution around 0.6 THz is therefore distorted. At best an approximate ω⁴ law remains in a narrow range near 1 THz, at temperatures low enough for the thermal term to be small, and with strict selection of the lowest minimum. This is an estimate from the classical exponents and one quantum spacing; the quantum spectrum of the whole set has not been computed. With a quench from 1500 K the classical exponent at 1 THz is 3.7.

Q. How much of this may I transfer to actual silica?

A. The mass is that of the formula unit, and 3 Å is an interatomic length. The energy unit and the widths of the coefficients are assumptions, not measured properties. They allow large energies: a symmetric double well with c2 = −2 and c4 = 24 has a barrier of 3c2²/(2c4) = 0.25 in units of 10 eV, or 2.5 eV, far above the thermal energy of about 0.13 eV at 1500 K. The prefactors A, B and C depend on these choices, whereas the limiting exponents need only the stated conditions.

Real silica also carries sound waves. With three branches of a rough common speed v = 4100 m/s and n formula units per volume, the Debye density per formula unit is 12πν²/(nv³). A mass density of 2200 kg/m³ gives 0.025 per THz at 1 THz. If each formula unit supplied one quartic potential, which is a generous assumption, the phonons would outnumber the global soft modes by a factor of 6.5 at 1 THz. This factor is sensitive to the assumed energy unit: it would be about 1.2 with 5 eV and about 36 with 20 eV. Measured silica has its boson peak near 1 THz, where the density of states is several times the Debye value, and none of these choices reproduces that excess. At 0.1 THz the phonon density is a hundred times smaller, 2.5 × 10⁻⁴ per THz, against 3.9 × 10⁻⁷ for the soft modes, a ratio of about 600. At such low frequencies the sum of these two densities would follow ω² closely, and the soft modes would have to be separated from the phonons by their localized character. The sum is not the whole density of states, however: it leaves out the excitations between the two wells of nearly equal double wells. Counting the energy differences between minima, with tunnelling neglected, puts these at about 3 × 10⁻⁴ per THz and per potential at low frequency. That is comparable with the phonon density at 0.1 THz. More than half of these pairs, however, are separated by barriers above 1500 K, which the coordinate neither hops over nor tunnels through at low temperature. For the pairs with low barriers, tunnelling shifts the energies. The count therefore shows that an extra contribution exists, but not how far an observed total would depart from ω² at 0.1 THz.

One assumption that silica breaks is the independence of the potentials. Soft regions strain one another through the elastic medium, and this changes both the coefficients and the selection of minima. I have no estimate of how far it moves the densities given here. For the parameters chosen here, replacing the global rule by a sudden quench from 1500 K raises the density by a factor of four at 0.1 THz and by 9 percent at 1 THz. The numerical output below gives the remaining values.

Values computed for the example and the checks

```
sampled potentials: 16000000
kappa bin | all: counted, formula | global: counted, formula
0.00-0.05 | 2351, 2267 | 312, 304
0.05-0.10 | 6802, 6846 | 1419, 1407
0.10-0.20 | 27585, 27666 | 7699, 7872
0.20-0.40 | 112831, 112519 | 43700, 43462
0.40-0.80 | 457986, 457975 | 231257, 231609
sampled exponent of omega, all minima, kappa<0.1: 2.96 +- 0.04
sampled exponent of omega, global minima, kappa<0.1: 3.82 +- 0.12
sampled exponent, symmetric potentials: 0.96 +- 0.02
quenched minima, kappa<0.1: sampled 2277, formula 2274
mass 60 u, length 3 angstrom, energy scale 10 eV
widths of c1, c2, c3: 0.5, 2.0, 8.0; mean c4: 24
frequency at kappa=1: 2.127 THz
A = 0.11277, B = 0.08527 (reduced units)
start temperature 1500 K = 0.01293 energy units
C at this temperature = 0.01419; integral J = 0.7644
C / low-temperature law at T=1e-06: 1.0002
all/global leading laws meet: kappa 1.749, 2.81 THz
quench/global leading laws meet: kappa 0.028, 0.35 THz
nu (THz) | g per potential (1/THz): all, global, quenched | exponents
0.03 | 2.973e-07, 3.170e-09, 3.900e-08 | 3.00, 4.00, 3.04
0.10 | 1.101e-05, 3.912e-07, 1.596e-06 | 3.00, 4.00, 3.14
0.30 | 2.982e-04, 3.162e-05, 5.664e-05 | 3.01, 4.00, 3.38
0.60 | 2.407e-03, 5.022e-04, 6.377e-04 | 3.02, 3.98, 3.60
1.00 | 1.134e-02, 3.798e-03, 4.155e-03 | 3.05, 3.93, 3.72
level spacing of pure quartic well: 0.352 THz = 16.9 K
highest non-global barrier = half quantum at 0.65 THz, barrier 15.5 K
true ground level / barrier there: 0.70
1 THz minimum with beta=8: barrier 14.26 K, half quantum 24.0 K
thermal anharmonicity equals stiffness at 10 K: 0.38 THz
thermal anharmonicity equals stiffness at 300 K: 0.89 THz
mean square displacement / harmonic value there: 0.645
sound speed 4100 m/s, mass density 2200 kg/m3
Debye phonons at 1 THz: 0.0248 per THz per formula unit
Debye / global soft modes at 1 THz, one potential per unit: 6.5
```
